\section*{Bias bounds on both quasi-Fermi potentials}

\textbf{Claim.} In a steady state of the drift-diffusion equations with recombination rate $R=r(np-n_i^2)$, $r\ge 0$, ohmic contacts and insulated sides, both quasi-Fermi potentials lie between the smallest and the largest applied contact voltage.

\subsection*{Premises and conventions}

\textbf{(P1) Geometry.} The device is a bounded, connected domain $\Omega$ with a Lipschitz boundary and outward normal $\nu$. The boundary consists of contacts $\Gamma_1,\dots,\Gamma_m$, each of positive area, and of the insulated remainder $\Gamma_0$. Contact $\Gamma_k$ is held at the voltage $V_k$, and we write $V_{\min}=\min_k V_k$ and $V_{\max}=\max_k V_k$.

\textbf{(P2) Equations.} Let $q>0$ be the elementary charge, $T$ the uniform temperature and $U_T=k_BT/q$. The permittivity $\varepsilon$ and the intrinsic density $n_i$ are positive constants. The net doping $N$, donors minus acceptors, obeys $N_{\min}\le N\le N_{\max}$ in $\Omega$ and on the contacts. With the Einstein relation, the electrostatic potential $\psi$ and the carrier densities $n$ and $p$ satisfy
\begin{equation}
-\nabla\cdot(\varepsilon\nabla\psi)=q\,(p-n+N),
\label{eq:poisson}
\end{equation}
\begin{equation}
\mathbf J_n=q\mu_n\,(U_T\nabla n-n\nabla\psi),\qquad
\mathbf J_p=-q\mu_p\,(U_T\nabla p+p\nabla\psi),
\label{eq:currents}
\end{equation}
\begin{equation}
\nabla\cdot\mathbf J_n=qR,\qquad \nabla\cdot\mathbf J_p=-qR,\qquad R=r\,(np-n_i^2).
\label{eq:continuity}
\end{equation}
The mobilities $\mu_n$ and $\mu_p$ lie between two positive constants, and $r$ is bounded and non-negative. All three may depend on position and on the solution. There is no further generation term.

\textbf{(P3) Statistics.} The densities obey Boltzmann statistics, and the quasi-Fermi potentials $\phi_n$ and $\phi_p$ are defined by
\begin{equation}
n=n_i\,e^{(\psi-\phi_n)/U_T},\qquad p=n_i\,e^{(\phi_p-\psi)/U_T}.
\label{eq:boltzmann}
\end{equation}

\textbf{(P4) Boundary conditions.} An ohmic contact imposes equilibrium densities, neutrality, and a potential equal to the applied voltage plus the built-in potential:
\begin{equation}
np=n_i^2,\qquad p-n+N=0,\qquad
\psi=V_k+U_T\operatorname{arsinh}\frac{N}{2n_i}\qquad\text{on }\Gamma_k.
\label{eq:ohmic}
\end{equation}
On the insulated sides,
\begin{equation}
\mathbf J_n\cdot\nu=\mathbf J_p\cdot\nu=\nabla\psi\cdot\nu=0\qquad\text{on }\Gamma_0.
\label{eq:insulated}
\end{equation}

\textbf{(P5) Class of solutions.} A weak solution is given for which $\psi$, $\phi_n$ and $\phi_p$ are bounded and belong to $H^1(\Omega)$, so that their gradients are square-integrable. Inequalities in $\Omega$ are meant almost everywhere; for continuous functions they then hold at every point.

\subsection*{Step 1. Currents in terms of the quasi-Fermi potentials}

Differentiating \eqref{eq:boltzmann} gives
\begin{equation}
U_T\nabla n=n\,(\nabla\psi-\nabla\phi_n),\qquad
U_T\nabla p=p\,(\nabla\phi_p-\nabla\psi).
\end{equation}
On substitution into \eqref{eq:currents} the terms in $\nabla\psi$ cancel:
\begin{equation}
\mathbf J_n=-q\,a\,\nabla\phi_n,\qquad \mathbf J_p=-q\,b\,\nabla\phi_p,\qquad
a=\mu_n n,\quad b=\mu_p p.
\label{eq:gradient}
\end{equation}
The three potentials are bounded by (P5), so $n$ and $p$ lie between two positive constants. By (P2) the same is then true of $a$ and $b$.

\subsection*{Step 2. Contact values}

Eliminating $p$ between the first two conditions of \eqref{eq:ohmic} gives $n^2-Nn-n_i^2=0$. Its positive root is
\begin{equation}
n=\frac{N+\sqrt{N^2+4n_i^2}}{2}=n_i\exp\left(\operatorname{arsinh}\frac{N}{2n_i}\right).
\end{equation}
The third condition therefore reads $\psi=V_k+U_T\ln(n/n_i)$, and comparison with \eqref{eq:boltzmann} gives $\phi_n=V_k$. The product of the two relations \eqref{eq:boltzmann} is
\begin{equation}
np=n_i^2\,e^{(\phi_p-\phi_n)/U_T},
\label{eq:product}
\end{equation}
so $np=n_i^2$ forces $\phi_p=\phi_n$. Hence
\begin{equation}
\phi_n=\phi_p=V_k\qquad\text{on }\Gamma_k.
\label{eq:contact}
\end{equation}

\subsection*{Step 3. The sign of the recombination rate}

For every real $s$ we have $e^s-1=s\int_0^1e^{ts}\,dt$. Taking $s=(\phi_p-\phi_n)/U_T$ and using \eqref{eq:product}, we obtain
\begin{equation}
R=\kappa\,(\phi_p-\phi_n),\qquad
\kappa=\frac{r\,n_i^2}{U_T}\int_0^1e^{t(\phi_p-\phi_n)/U_T}\,dt\ \ge 0.
\label{eq:kappa}
\end{equation}
The coefficient $\kappa$ is non-negative because $r\ge0$ and the integrand is positive. It is bounded because $r$, $\phi_n$ and $\phi_p$ are bounded. With \eqref{eq:gradient} and \eqref{eq:kappa}, the continuity equations \eqref{eq:continuity} become
\begin{equation}
\begin{aligned}
-\nabla\cdot(a\nabla\phi_n)+\kappa\,(\phi_n-\phi_p)&=0,\\
-\nabla\cdot(b\nabla\phi_p)+\kappa\,(\phi_p-\phi_n)&=0.
\end{aligned}
\label{eq:system}
\end{equation}
From here on $a$, $b$ and $\kappa$ are evaluated on the given solution and regarded as fixed functions of position. The pair $(\phi_n,\phi_p)$ then solves a linear homogeneous system whose two coupling terms are equal and opposite.

\subsection*{Step 4. Weak form}

Let $u$ and $v$ be functions in $H^1(\Omega)$ that vanish on all contacts. Multiply the first equation of \eqref{eq:system} by $u$, the second by $v$, and integrate by parts. The boundary integrands are $a\,u\,\nabla\phi_n\cdot\nu$ and $b\,v\,\nabla\phi_p\cdot\nu$. They vanish on the contacts because $u=v=0$ there, and on $\Gamma_0$ by \eqref{eq:insulated} and \eqref{eq:gradient}. What remains is
\begin{equation}
\begin{aligned}
\int_\Omega a\,\nabla\phi_n\cdot\nabla u\,d\Omega+\int_\Omega\kappa\,(\phi_n-\phi_p)\,u\,d\Omega&=0,\\
\int_\Omega b\,\nabla\phi_p\cdot\nabla v\,d\Omega-\int_\Omega\kappa\,(\phi_n-\phi_p)\,v\,d\Omega&=0.
\end{aligned}
\label{eq:weak}
\end{equation}
These relations are the meaning of the continuity equations for a weak solution in (P5).

\subsection*{Step 5. The upper bound}

Write $f^+=\max(f,0)$ and choose as test functions the excesses over the largest voltage,
\begin{equation}
u=(\phi_n-V_{\max})^+,\qquad v=(\phi_p-V_{\max})^+.
\end{equation}
By Stampacchia's truncation lemma, the positive part of a function $f\in H^1(\Omega)$ is again in $H^1(\Omega)$, with gradient $\nabla f$ where $f>0$ and zero elsewhere. By \eqref{eq:contact} and $V_k\le V_{\max}$, both $u$ and $v$ vanish on every contact. They are thus admissible in \eqref{eq:weak}, and
\begin{equation}
\nabla\phi_n\cdot\nabla u=|\nabla u|^2,\qquad \nabla\phi_p\cdot\nabla v=|\nabla v|^2.
\end{equation}
Adding the two equations \eqref{eq:weak} gives
\begin{equation}
\int_\Omega a\,|\nabla u|^2\,d\Omega+\int_\Omega b\,|\nabla v|^2\,d\Omega
+\int_\Omega\kappa\,(\phi_n-\phi_p)(u-v)\,d\Omega=0.
\label{eq:sum}
\end{equation}
The map $s\mapsto(s-V_{\max})^+$ is non-decreasing. Where $\phi_n\ge\phi_p$ we therefore have $u\ge v$, and where $\phi_n\le\phi_p$ we have $u\le v$. In both cases
\begin{equation}
(\phi_n-\phi_p)(u-v)\ge0.
\end{equation}
Since $\kappa\ge0$, the three integrals in \eqref{eq:sum} are non-negative. Their sum is zero, so each of them is zero. Because $a$ and $b$ are positive, $\nabla u=\nabla v=0$. On the connected domain $\Omega$ the functions $u$ and $v$ are then constants, and their contact values make these constants zero. This means $\phi_n\le V_{\max}$ and $\phi_p\le V_{\max}$.

\subsection*{Step 6. The lower bound}

For fixed $a$, $b$ and $\kappa$, the equations \eqref{eq:weak} are linear and homogeneous. The pair $(-\phi_n,-\phi_p)$ therefore satisfies them too, with contact values $-V_k$, of which the largest is $-V_{\min}$. Step 5 applied to this pair gives $-\phi_n\le-V_{\min}$ and $-\phi_p\le-V_{\min}$. Under (P1) to (P5) we have proved
\begin{equation}
\boxed{\,V_{\min}\le\phi_n\le V_{\max},\qquad V_{\min}\le\phi_p\le V_{\max}\qquad\text{in }\Omega.\,}
\label{eq:result}
\end{equation}
Both ends of the interval are attained on contacts, so it cannot be narrowed. The interval does not depend on the doping, the mobilities or the size of $r$.

\subsection*{Step 7. Consequences}

If all contacts are at the same voltage, \eqref{eq:result} makes $\phi_n$ and $\phi_p$ equal to that voltage throughout. Both currents and $R$ then vanish by \eqref{eq:gradient} and \eqref{eq:kappa}. For general voltages, $|\phi_p-\phi_n|\le\Delta V=V_{\max}-V_{\min}$, and \eqref{eq:product} gives
\begin{equation}
e^{-\Delta V/U_T}\le\frac{np}{n_i^2}\le e^{\Delta V/U_T}.
\label{eq:npbound}
\end{equation}

To bound the electrostatic potential, define
\begin{equation}
\psi_-=V_{\min}+U_T\operatorname{arsinh}\frac{N_{\min}}{2n_i},\qquad
\psi_+=V_{\max}+U_T\operatorname{arsinh}\frac{N_{\max}}{2n_i}.
\label{eq:psibounds}
\end{equation}
Where $\psi>\psi_+$, equations \eqref{eq:boltzmann} and \eqref{eq:result} give
\begin{equation}
n-p\ge2n_i\sinh\frac{\psi-V_{\max}}{U_T}>N_{\max}\ge N.
\end{equation}
The function $z=(\psi-\psi_+)^+$ vanishes on the contacts by \eqref{eq:ohmic}. Testing \eqref{eq:poisson} with it and using \eqref{eq:insulated} yields
\begin{equation}
\int_\Omega\varepsilon\,|\nabla z|^2\,d\Omega=q\int_\Omega(p-n+N)\,z\,d\Omega\le0,
\end{equation}
so $z=0$ as in Step 5. Where $\psi<\psi_-$, we have instead $n-p\le2n_i\sinh[(\psi-V_{\min})/U_T]<N$. The test function $z=(\psi_--\psi)^+$ then gives $-\int_\Omega\varepsilon|\nabla z|^2\,d\Omega\ge0$, and again $z=0$. Hence $\psi_-\le\psi\le\psi_+$.

\subsection*{Step 8. Numerical illustration: a silicon npn transistor}

The emitter, base and collector contacts are at $V_E=0$~V, $V_B=0.7$~V and $V_C=3$~V. The temperature is $T=300$~K, so $U_T=25.85$~mV. By \eqref{eq:result},
\begin{equation}
0\ \mathrm{V}\le\phi_n\le 3\ \mathrm{V},\qquad
0\ \mathrm{V}\le\phi_p\le 3\ \mathrm{V}
\end{equation}
throughout the device. Since $\Delta V/U_T=116$, equation \eqref{eq:npbound} gives $|\log_{10}(np/n_i^2)|\le 50.4$.

For the band gap of silicon we take the compiled value $E_g=1.12$~eV (Wing 2021). The model has an assumed effective density of states $N_0=2.0 \times 10^{19}\ \mathrm{cm^{-3}}$ in each band, so that
\begin{equation}
n_i=N_0\,e^{-E_g/2k_BT}=7.8 \times 10^{9}\ \mathrm{cm^{-3}}.
\end{equation}
The net doping is assumed to range from $-N_B$ in the base to $N_E$ in the emitter, with $N_B=1.0 \times 10^{17}\ \mathrm{cm^{-3}}$ and $N_E=2.0 \times 10^{18}\ \mathrm{cm^{-3}}$. Equation \eqref{eq:psibounds} then gives $\psi_-=-0.423$~V and $\psi_+=3.50$~V for the model.

An explicit profile follows from a reduced model of the base, a slab $0\le x\le W$. In it the hole equation and Poisson's equation are replaced by the prescriptions $\phi_p=V_B$ and $p=N_B$, which make $\psi$ constant. The electron equation is kept, with constant $\mu_n$ and $r$ and with the assumed end values $\phi_n(0)=V_E$ and $\phi_n(W)=V_C$. It reads
\begin{equation}
\mu_nU_T\,\frac{d^2n}{dx^2}=\frac{n-n_i^2/N_B}{\tau},\qquad \tau=\frac{1}{rN_B}.
\end{equation}
Put $y=e^{-\phi_n/U_T}$ and $y_j=e^{-V_j/U_T}$ for $j=E,B,C$. By \eqref{eq:product}, $n=(n_i^2/N_B)\,y/y_B$, and therefore
\begin{equation}
L^2\,\frac{d^2y}{dx^2}=y-y_B,\qquad L=\sqrt{\mu_nU_T\tau}.
\end{equation}
The solution with $y(0)=y_E$ and $y(W)=y_C$ is $y=w_Ey_E+w_By_B+w_Cy_C$, where
\begin{equation}
\begin{aligned}
w_E&=\frac{\sinh[(W-x)/L]}{\sinh(W/L)},\qquad w_C=\frac{\sinh(x/L)}{\sinh(W/L)},\\
w_B&=1-w_E-w_C=\frac{2\sinh(x/2L)\,\sinh[(W-x)/2L]}{\cosh(W/2L)}.
\end{aligned}
\end{equation}
The three weights are non-negative and add up to one. Thus $y$ is a weighted mean of $y_E$, $y_B$ and $y_C$, and $\phi_n=-U_T\ln y$ lies between $V_E$ and $V_C$ in the reduced model as well.

With the assumed values $W=0.5\ \mu\mathrm{m}$, $\mu_n=800\ \mathrm{cm^2/(V\,s)}$ and $\tau=10$~ns, the diffusion length is $L=4.55\ \mu\mathrm{m}$. At $x=W/2$ the weights are $w_E=w_C=0.4992$ and $w_B=0.0015$. The model's electron quasi-Fermi potential takes the values
\begin{equation}
\begin{aligned}
\phi_n(W/2)&=0.0180\ \mathrm{V},\\
\phi_n(9W/10)&=0.0596\ \mathrm{V},\\
\phi_n(99W/100)&=0.119\ \mathrm{V}.
\end{aligned}
\end{equation}
At mid-base the splitting is $\phi_p-\phi_n=0.682$~V, so $\log_{10}(np/n_i^2)=11.5$, below the bound of $50.4$. The three values of $\phi_n$, like $\phi_p=0.7$~V, lie inside the interval from $0$~V to $3$~V.